\section*{Wall reaction as a correction to the logarithmic transmission of a long slit}

\subsection*{Problem}

Two parallel walls of spacing $w$, length $L$ and unlimited lateral width form a slit. Its inlet faces a reservoir of gas in equilibrium at temperature $T$ and number density $n$. The reservoir sends in the flux density $\Gamma=n\bar v/4$, where $\bar v=(8k_{\mathrm B}T/\pi m)^{1/2}$ is the mean speed of molecules of mass $m$. No gas enters through the outlet, the flow is steady, and the molecules do not collide with one another. A molecule that strikes a wall is consumed with probability $s$, the same at every point and every impact. Otherwise it is re-emitted from the point of impact according to the cosine law.

The transmission probability $W(s)$ is the fraction of entering molecules that leave through the outlet. The law $W_0\simeq(w/L)\ln(L/w)$ for $W_0=W(0)$ rests on the assumption that the walls consume nothing.

\begin{enumerate}
\item[(a)] Set up the transport equations and show where the assumption $s=0$ enters.
\item[(b)] Derive the logarithmic law and its consequence for the Knudsen diffusivity.
\item[(c)] Drop the assumption and find the correction of first order in $s$.
\item[(d)] Find the form of this correction for a long slit.
\item[(e)] Evaluate it for methane in a wide delamination crack of a carbon preform.
\end{enumerate}

\emph{Conventions.} Distances are measured in units of $w$, so the slit occupies $0\le x\le\ell$ with $\ell=L/w$. Flux densities are measured in units of $\Gamma$. The sign $\simeq$ means that the ratio of the two sides tends to one as $\ell\to\infty$, and $(z)_+=\max(z,0)$.

\subsection*{(a) Transport equations and the place of the assumption}

Since nothing depends on the lateral coordinate, each flight can be projected on the plane spanned by the slit axis and the wall normal. In this plane the cosine law becomes the distribution $\tfrac12\cos\varphi\,d\varphi$, with $-\pi/2<\varphi<\pi/2$ measured from the normal of the emitting surface.

A molecule entering at the angle $\varphi$ to the axis, at a random height, covers the axial distance $u$ without touching a wall with probability $(1-|u\tan\varphi|)_+$. The average over angles is
\begin{equation}
\tau(u)=\int_0^{\pi/2}\cos\varphi\,(1-|u|\tan\varphi)_+\,d\varphi=\sqrt{1+u^2}-|u| .
\label{eq:tau}
\end{equation}
A molecule emitted by one wall reaches the plane of the other after the axial displacement $u=\tan\varphi$. The probability density $K$ of this displacement, and the probability $E$ of passing a cross-section at distance $u\ge0$ on a given side, are
\begin{equation}
K(u)=\frac{1}{2(1+u^2)^{3/2}},\qquad
E(u)=\int_u^\infty K(u')\,du'=\frac12\left(1-\frac{u}{\sqrt{1+u^2}}\right).
\label{eq:KE}
\end{equation}
Because $E=-\tau'/2$, the function $E(x)$ is also the flux density that arrives on each wall directly from the inlet.

Let $h(x)$ be the total flux density arriving on either wall, so that $(1-s)h$ is emitted. With $(\hat Kh)(x)=\int_0^\ell K(x-x')h(x')\,dx'$, the balance of arrivals and the transmission probability are
\begin{equation}
h=E+(1-s)\hat Kh ,
\label{eq:h}
\end{equation}
\begin{equation}
W(s)=\tau(\ell)+2(1-s)\int_0^\ell E(\ell-x)\,h(x)\,dx .
\label{eq:W}
\end{equation}
The factor 2 counts the two walls. An emitted molecule either strikes the opposite wall or leaves through one of the ends, so
\begin{equation}
\hat K1=1-E(x)-E(\ell-x)\le1-2E(\ell)<1 .
\label{eq:sum}
\end{equation}
Equation \eqref{eq:h} therefore has a unique solution, given by the uniformly convergent series $h=\sum_{k\ge0}(1-s)^k\hat K^kE$. Denote the solution for $s=0$ by $f$. By \eqref{eq:sum}, the functions $1-f(x)$ and $f(\ell-x)$ satisfy the same equation and are equal. Since every term of the series is non-negative,
\begin{equation}
f(\ell-x)=1-f(x),\qquad 0\le h\le f\le1 .
\label{eq:sym}
\end{equation}

The net flow through the cross-section at $x$, divided by the flow entering the inlet, is
\begin{equation}
J(x)=\tau(x)+2(1-s)\left[\int_0^xE(x-x')h(x')\,dx'-\int_x^\ell E(x'-x)h(x')\,dx'\right],
\label{eq:J}
\end{equation}
and $J(\ell)=W(s)$. Differentiating with $E(0)=\tfrac12$ and $E'=-K$, and inserting \eqref{eq:h}, gives
\begin{equation}
\frac{dJ}{dx}=-2s\,h(x).
\label{eq:loss}
\end{equation}
This is where the assumption enters. For $s=0$ the flow is the same through every cross-section, $J(x)=W_0$, and part (b) is built on this constancy.

\subsection*{(b) The logarithmic law}

Put $s=0$ and extend $f$ by the value 1 for $x<0$ and by 0 for $x>\ell$. The drop of this function defines a distribution $d\mu=-df$ of total weight one on $[0,\ell]$, which includes the steps $1-f(0)$ and $f(\ell)$ at the ends. Integration by parts turns \eqref{eq:J} into
\begin{equation}
\int\tau(x-x')\,d\mu(x')=W_0\qquad(0\le x\le\ell).
\label{eq:const}
\end{equation}

For any distribution $\nu$ on $[0,\ell]$, of either sign, define
\begin{equation}
Q[\nu]=\iint\tau(x-x')\,d\nu(x)\,d\nu(x').
\end{equation}
Set $a=\cot\varphi$ in \eqref{eq:tau}. The positions $y$ for which a window $[y,y+a]$ contains both $x$ and $x'$ fill an interval of length $a\,(1-|x-x'|/a)_+$. If $M(y)$ is the weight that $\nu$ places in this window, it follows that
\begin{equation}
Q[\nu]=\int_0^{\pi/2}d\varphi\,\frac{\cos\varphi}{a}\int_{-a}^{\ell}M(y)^2\,dy\ \ge0 .
\label{eq:window}
\end{equation}

\emph{Upper bound.} Equation \eqref{eq:const} gives $Q[\mu]=W_0$. If $\nu$ has total weight one, then $\nu-\mu$ has total weight zero, and by \eqref{eq:const} its cross term with $\mu$ vanishes. Hence
\begin{equation}
Q[\nu]=W_0+Q[\nu-\mu]\ge W_0 .
\label{eq:var}
\end{equation}
The uniform distribution $d\nu=dx/\ell$, which belongs to the linear profile $1-x/\ell$, gives $W_0\le W_+$ with
\begin{equation}
\begin{split}
W_+&=\frac{2}{\ell^2}\int_0^\ell(\ell-u)\,\tau(u)\,du\\
&=\frac{\operatorname{arsinh}\ell}{\ell}+\sqrt{1+\ell^2}-\frac{\ell}{3}-\frac{2\left[(1+\ell^2)^{3/2}-1\right]}{3\ell^2}.
\end{split}
\label{eq:up}
\end{equation}

\emph{Lower bound.} For $\nu=\mu$ the window weight obeys $\int M\,dy=a$ on an interval of length $\ell+a$. The Cauchy--Schwarz inequality gives $\int M^2dy\ge a^2/(\ell+a)$, so \eqref{eq:window} yields $W_0\ge W_-$ with
\begin{equation}
\begin{split}
W_-&=\int_0^{\pi/2}\frac{a\cos\varphi}{\ell+a}\,d\varphi\\
&=\frac{1-\ell}{1+\ell^2}+\frac{\ell^2\left[\operatorname{arsinh}\ell+\operatorname{arsinh}(1/\ell)\right]}{(1+\ell^2)^{3/2}}.
\end{split}
\label{eq:lo}
\end{equation}

For large $\ell$ the two bounds are
\begin{equation}
W_-=\frac{\ln2\ell-1}{\ell}+O(\ell^{-2}),\qquad
W_+=\frac{\ln2\ell-\tfrac12}{\ell}+O(\ell^{-2}).
\label{eq:asym}
\end{equation}
They share their leading term, which in \eqref{eq:up} comes from the tail $1/(2u)$ of $\tau(u)$, that is, from flights nearly parallel to the walls. Define the Knudsen diffusivity $D$ by equating the transmitted flux density $\Gamma W_0$ to $Dn/L$. Then
\begin{equation}
W_0\simeq\frac wL\ln\frac Lw,\qquad
D=\frac{\bar vLW_0}{4}\simeq\frac{\bar vw}{4}\ln\frac Lw .
\label{eq:law}
\end{equation}
At fixed spacing $D$ grows without bound with $L$, so no length-independent Knudsen diffusivity exists.

\subsection*{(c) The first correction}

For $s>0$ the flow decreases along the slit and \eqref{eq:const} is lost. Introduce instead $p(x)=f(\ell-x)=1-f(x)$, which satisfies
\begin{equation}
p(x)=E(\ell-x)+(\hat Kp)(x).
\label{eq:p}
\end{equation}
This equation identifies $p(x)$ as the probability that a molecule emitted at $x$ eventually leaves through the outlet when the walls consume nothing.

Replace $E(\ell-x)$ in \eqref{eq:W} by $p-\hat Kp$. The kernel is symmetric, so $\hat K$ can be moved from $p$ to $h$, and \eqref{eq:h} gives $(1-s)(h-\hat Kh)=E-sh$. Thus
\begin{equation}
W(s)=\tau(\ell)+2\int_0^\ell p\,(E-sh)\,dx .
\end{equation}
Subtracting the same relation for $s=0$ leaves
\begin{equation}
W(s)=W_0-2s\int_0^\ell h\,(1-f)\,dx ,
\label{eq:ident}
\end{equation}
valid for $0\le s\le1$. Each molecule consumed at $x$ is counted with the probability $1-f(x)$ that it would otherwise have been transmitted.

At fixed $\ell$ the series for $h$ gives $h=f+O(s)$. The first correction is therefore
\begin{equation}
W(s)=W_0-sC+O(s^2),\qquad C=2\int_0^\ell f\,(1-f)\,dx .
\label{eq:first}
\end{equation}
Its coefficient is fixed by the solution for non-reacting walls. Since $h\le f$, the remainder $2s\int_0^\ell(f-h)(1-f)\,dx$ is non-negative, and $sC$ is an upper bound on the loss of transmission.

Let $P_k$ be the probability of crossing the non-reacting slit with $k$ wall impacts. Then $W(s)=\sum_kP_k(1-s)^k$, and comparison with \eqref{eq:first} gives $C=\sum_kkP_k$. The relative correction is thus
\begin{equation}
\frac{W(s)}{W_0}=1-s\bar N+O(s^2),\qquad \bar N=\frac{C}{W_0},
\label{eq:rel}
\end{equation}
where $\bar N$ is the mean number of impacts of a transmitted molecule at $s=0$.

The mean number of impacts of all entering molecules is $2\int_0^\ell f\,dx$, which equals $\ell$ by \eqref{eq:sym}. According to \eqref{eq:loss}, the consumed fraction of the entering molecules is then $s\ell+O(s^2)$.

\subsection*{(d) The long slit}

The linear profile $f=1-x/\ell$ would give $C=\ell/3$. To show that this is the limiting form, put $g=f-(1-x/\ell)$ inside the slit and $g=0$ outside, and write $\|g\|^2=\int g^2dx$.

For uniform $\nu$, the window weight of $\nu-\mu$ is $M(y)=g(y+a)-g(y)$. From any interior point, a chain of $\lceil\ell/a\rceil\le(\ell+a)/a$ steps of length $a$ leads out of the slit, where $g$ vanishes. Writing $g$ as the sum of its differences along this chain and using the triangle inequality gives $\|g\|\le\|M\|\,(\ell+a)/a$. Equations \eqref{eq:window}, \eqref{eq:var} and \eqref{eq:lo} then yield
\begin{equation}
W_+-W_0\ge\|g\|^2\int_0^{\pi/2}\frac{a\cos\varphi}{(\ell+a)^2}\,d\varphi=-\|g\|^2\,\frac{dW_-}{d\ell}.
\end{equation}
Now $W_+-W_0\le W_+-W_-\simeq1/(2\ell)$ by \eqref{eq:asym}, and differentiation of \eqref{eq:lo} gives $-dW_-/d\ell\simeq(\ln\ell)/\ell^2$. Hence
\begin{equation}
\frac{\|g\|^2}{\ell}\le\frac{W_+-W_-}{-\ell\,dW_-/d\ell}\simeq\frac{1}{2\ln\ell}\to0 .
\end{equation}
The function $f(1-f)$ has a slope of magnitude at most one for $0\le f\le1$. It follows that
\begin{equation}
\left|\frac C\ell-\frac13\right|\le\frac2\ell\int_0^\ell|g|\,dx\le2\left(\frac{\|g\|^2}{\ell}\right)^{1/2}\to0 ,
\end{equation}
and therefore
\begin{equation}
C\simeq\frac{L}{3w},\qquad
s\bar N\simeq\frac{s\,(L/w)^2}{3\ln(L/w)} .
\label{eq:final}
\end{equation}
The expansion in $s$ is made first, at fixed $\ell$, and the limit of large $\ell$ is taken in its coefficient. For a long slit the first correction is a small fraction of $W_0$ when $s\ll3\ln\ell/\ell^2$. This is a stronger requirement than $s\ell\ll1$, which already suffices for a small consumed fraction, since \eqref{eq:loss} and \eqref{eq:sym} give this fraction as $2s\int_0^\ell h\,dx\le s\ell$.

\subsection*{(e) Methane in a delamination crack}

Model the crack as a slit of unlimited lateral width with an assumed spacing $w=5\ \mu\mathrm m$ and an assumed length $L=1\ \mathrm{mm}$, so that $\ell=200$. Its far end opens into a space free of methane, and the flow is taken to be free-molecular. The temperature is $T=1300\ \mathrm K$ and the molecular mass is $m=16.04\ \mathrm{amu}$, which gives $\bar v=1310\ \mathrm{m/s}$. The walls consume methane with an assumed probability $s=1 \times 10^{-5}$ per impact. The results below are those of this model.

\emph{Non-reacting walls.} The bounds \eqref{eq:lo} and \eqref{eq:up} give $0.0250\le W_0\le0.0275$, and the leading term in \eqref{eq:law} is $0.0265$. To obtain $W_0$ and $C$ themselves, solve \eqref{eq:h} by the Galerkin method with continuous, piecewise linear functions on the nodes $x_j=\tfrac12\ell\,[1-\cos(\pi j/40)]$, $j=0,\dots,40$. Equations \eqref{eq:W} and \eqref{eq:first} then give
\begin{equation}
W_0=0.0271,\qquad C=70.3,\qquad \bar N=2590.
\end{equation}
Halving the number of elements changes $W_0$ and $C$ by less than one part in a thousand. The ratio $C/\ell$ is $0.351$, against the limit $1/3$. The diffusivity belonging to this length is $D=88.7\ \mathrm{cm^2/s}$.

\emph{Reacting walls.} The first correction lowers the transmission probability by $sC=7.03 \times 10^{-4}$, to $0.0264$. The relative loss is
\begin{equation}
s\bar N=2.59\,\% .
\end{equation}
To the same order, $s\ell=0.20\,\%$ of the entering molecules are consumed. The relative loss of transmission is larger by the factor $\bar N/\ell=13.0$, because a transmitted molecule strikes the walls that many times more often than the average entering molecule.

The table gives the relative loss for the assumed $s$, for a tenth of it and for ten times it. The columns use the long-slit form \eqref{eq:final}, the first-order result \eqref{eq:rel}, and the numerical solution of \eqref{eq:h} and \eqref{eq:W} with $s$ retained.

\begin{center}
\begin{tabular}{cccc}
\hline
$s$ & $s\ell^2/(3\ln\ell)$ in \% & $s\bar N$ in \% & $1-W(s)/W_0$ in \% \\
\hline
$1 \times 10^{-6}$ & $0.252$ & $0.259$ & $0.259$ \\
$1 \times 10^{-5}$ & $2.52$ & $2.59$ & $2.54$ \\
$1 \times 10^{-4}$ & $25.2$ & $25.9$ & $21.2$ \\
\hline
\end{tabular}
\end{center}

In each row the first-order loss bounds the full loss from above, as \eqref{eq:ident} requires. At the assumed $s$ the difference is $0.056$ percentage points, and the model crack transmits $2.54\,\%$ less methane than the same crack with non-reacting walls. By the same bound, the loss stays below one tenth of $W_0$ for every $s<W_0/(10C)=3.9 \times 10^{-5}$.